**Transmission through a cylindrical channel: random tracing and Clausing's equation**

The program finds the fraction $W$ of entering molecules that pass a channel of radius $R$ and length $L$ in free molecular flow with diffuse walls. For $L=2R$, three million histories give $0.5140\pm0.0003$, and Clausing's integral equation gives $0.51423$. The program asserts that the two methods agree within four standard errors at $L/R=1$, 2 and 4. It also asserts that the mean number of wall hits is $L/R$ and the mean path is $2L$, within the statistical error. The closed forms for disc-to-disc, wall-to-disc and wall-to-wall flight ($F$, $E$ and $K$) are compared with direct surface integrals. Further assertions cover the short-channel limit, the Maxwell flux, the factor $\sqrt2$ in the mean free path and the depletion balance. Drawing the inlet cosine uniformly lowers $W$ to 0.425, while 10% specular reflection raises it to 0.547. For the ruthenium example the output shows a mass loss of 0.696 mg/h, against 1.354 mg/h for an ideal thin hole, and sizes several neglected effects.

## Program and output

```python
# RESULT UNDER TEST: a cylindrical channel with length = diameter passes a
# fraction W = 0.514 of the molecules that enter it, for free molecular flow
# and cosine-law (diffuse) re-emission from the wall.
# Symbols: R radius (= 1 in the tracing), ell = length/R, W transmission
# probability, F disc-to-disc, E wall-to-disc probability, K wall-to-wall density,
# w(z) chance that a molecule leaving the wall at z finally exits at the far end.
# The random tracing is compared with Clausing's integral equation, and the
# closed forms F, E, K are compared with direct surface integrals.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

rng = np.random.default_rng(20240)


def trace(n, ell, specular=0.0, inlet_power=0.5):
    """Trace n molecules; return W, direct fraction, mean wall hits, mean path."""
    x = np.sqrt(rng.random(n))
    y = np.zeros(n)
    z = np.zeros(n)
    uz = rng.random(n) ** inlet_power        # power 1/2 is the cosine law
    s = np.sqrt(1 - uz**2)
    phi = 2 * np.pi * rng.random(n)
    ux, uy = s * np.cos(phi), s * np.sin(phi)
    passed = direct = hits = 0
    path = 0.0
    first = True
    while x.size:
        a = np.maximum(ux**2 + uy**2, 1e-300)
        b = x * ux + y * uy
        c = np.maximum(1 - x**2 - y**2, 0)
        t = (-b + np.sqrt(b**2 + a * c)) / a
        znew = z + uz * t
        far, back = znew >= ell, znew <= 0
        passed += far.sum()
        if first:
            direct = far.sum()
            first = False
        path += ((ell - z[far]) / uz[far]).sum()
        path += (z[back] / -uz[back]).sum()
        k = ~(far | back)
        path += t[k].sum()
        x, y, z = x[k] + ux[k] * t[k], y[k] + uy[k] * t[k], znew[k]
        ux, uy, uz = ux[k], uy[k], uz[k]
        r = np.hypot(x, y)
        x, y = x / r, y / r
        m = x.size
        hits += m
        cn = np.sqrt(rng.random(m))          # cosine to the inward normal
        s = np.sqrt(1 - cn**2)
        phi = 2 * np.pi * rng.random(m)
        tang = s * np.cos(phi)
        dx, dy, dz = -cn * x - tang * y, -cn * y + tang * x, s * np.sin(phi)
        if specular > 0:
            mirror = rng.random(m) < specular
            radial = ux * x + uy * y
            dx = np.where(mirror, ux - 2 * radial * x, dx)
            dy = np.where(mirror, uy - 2 * radial * y, dy)
            dz = np.where(mirror, uz, dz)
        ux, uy, uz = dx, dy, dz
    return np.array([passed, direct, hits, path]) / n


def run(n_batch, ell, **options):
    data = np.array([trace(n_batch, ell, **options) for _ in range(20)])
    return data.mean(0), data.std(0, ddof=1) / np.sqrt(20), data


def F(x):
    return (x**2 + 2 - x * np.sqrt(x**2 + 4)) / 2


def E(x):
    return ((x**2 + 2) / np.sqrt(x**2 + 4) - x) / 2


def K(x):
    return (1 - x * (x**2 + 6) / (x**2 + 4) ** 1.5) / 2


def clausing(ell, n):
    g, h = np.polynomial.legendre.leggauss(n)
    z, h = ell * (g + 1) / 2, ell * h / 2
    kern = K(np.abs(z[:, None] - z[None, :])) * h
    # subtracting w(z) under the integral softens the cusp of the kernel
    matrix = np.diag(E(z) + E(ell - z) + kern.sum(1)) - kern
    w = np.linalg.solve(matrix, E(ell - z))
    return F(ell) + 2 * np.sum(h * E(z) * w), w


# Closed-form exchange probabilities against direct surface integration
g, h = np.polynomial.legendre.leggauss(40)
rad, wr = (g + 1) / 2, h / 2
ang = 2 * np.pi * np.arange(240) / 240
dang = 2 * np.pi / 240
for d in (0.7, 1.0, 2.0):
    r1, r2, p = rad[:, None, None], rad[None, :, None], ang[None, None, :]
    dist2 = d**2 + r1**2 + r2**2 - 2 * r1 * r2 * np.cos(p)
    weight = 2 * r1 * wr[:, None, None] * r2 * wr[None, :, None] * dang
    F_num = np.sum(weight * d**2 / (np.pi * dist2**2))
    q, p = rad[:, None], ang[None, :]
    dist2 = d**2 + 1 + q**2 - 2 * q * np.cos(p)
    E_num = np.sum(q * wr[:, None] * dang * d * (1 - q * np.cos(p))
                   / (np.pi * dist2**2))
    chord = 1 - np.cos(ang)
    K_num = np.sum(chord**2 / (np.pi * (d**2 + 2 * chord) ** 2)) * dang
    assert abs(F_num - F(d)) < 1e-7
    assert abs(E_num - E(d)) < 1e-7
    assert abs(K_num - K(d)) < 1e-7

# Deterministic solution, its convergence and its short-channel limit
W_coarse, _ = clausing(2.0, 200)
W_ref, w_wall = clausing(2.0, 400)
assert abs(W_ref - W_coarse) < 1e-6
assert abs(W_ref - 0.514) < 5e-4             # the value claimed by the topic
W_short, _ = clausing(0.02, 100)
assert abs(W_short - (1 - 0.02 / 2)) < 2e-4  # next term is of order ell^2

# Random tracing for length = diameter
batch = 150000
N = 20 * batch
mean, err, data = run(batch, 2.0)
W_mc = mean[0]
se = np.sqrt(W_mc * (1 - W_mc) / N)
assert abs(W_mc - W_ref) < 4 * se
assert 0.4 < err[0] / se < 1.8               # 20 batches fix the scatter roughly
assert abs(mean[1] - F(2.0)) < 4 * np.sqrt(F(2.0) * (1 - F(2.0)) / N)
assert abs(mean[2] - 2.0) < 5 * err[2]       # wall hits = L/R
assert abs(mean[3] - 4.0) < 5 * err[3]       # path = 2L

others = []
for ell in (1.0, 4.0):
    m_o, e_o, _ = run(30000, ell)
    ref_o = clausing(ell, 300)[0]
    se_o = np.sqrt(ref_o * (1 - ref_o) / 600000)
    assert abs(m_o[0] - ref_o) < 4 * se_o
    assert abs(m_o[2] - ell) < 5 * e_o[2]
    assert abs(m_o[3] - 2 * ell) < 5 * e_o[3]
    others.append((ell, m_o[0], se_o, ref_o))

# Wrong inlet law (cosine drawn uniformly) and partly specular wall
wrong, wrong_err, _ = run(30000, 2.0, inlet_power=1.0)
assert wrong[0] < W_ref - 10 * wrong_err[0]
spec, spec_err, _ = run(50000, 2.0, specular=0.1)
assert spec[0] > W_ref + 5 * spec_err[0]
assert abs(spec[2] - 2.0) < 5 * spec_err[2]

# Ruthenium effusion example; inputs marked rough are typical magnitudes
T, p_torr, D, L = 2400.0, 1e-3, 2e-3, 2e-3
mass_u = 101.07
m = mass_u * sc.atomic_mass
P = p_torr * sc.torr
A = np.pi * D**2 / 4
kT = sc.k * T
ideal = P * A * np.sqrt(m / (2 * np.pi * kT))
sigma_v = np.sqrt(kT / m)
one_way = sigma_v * quad(lambda v: v * np.exp(-v**2 / 2) / np.sqrt(2 * np.pi),
                         0, 12)[0]
assert abs(ideal / (m * P / kT * one_way * A) - 1) < 1e-8
flow = W_ref * ideal
to_mg_h = 1e6 * 3600
p_thin = flow / (A * np.sqrt(m / (2 * np.pi * kT))) / sc.torr

# Gas collisions: relative speed exceeds mean speed by sqrt(2)
v1, v2 = rng.normal(size=(2, 400000, 3))
ratio = (np.linalg.norm(v1 - v2, axis=1).mean()
         / np.linalg.norm(v1, axis=1).mean())
assert abs(ratio - np.sqrt(2)) < 0.01
d_coll = 0.5e-9
mfp = kT / (np.sqrt(2) * np.pi * d_coll**2 * P)
collisions = 2 * L / mfp

# Cell depletion: balance formula against an explicit sum over bounces.
# Both assume uniform pressure in the cell; the true excess depends on its
# shape. For alpha = 1 the assumption fails, and for alpha = 0.1 it can fail
# too, for example in a very flat cell.
A_s = 200e-6
deplete = {}
for alpha in (1.0, 0.1):
    excess = W_ref * A / (alpha * A_s)
    hole = A / (A + A_s)
    escape, condense = hole * W_ref, (1 - hole) * alpha
    alive, escaped = 1.0, 0.0
    for _ in range(5000):
        escaped += alive * escape
        alive *= 1 - escape - condense
    flow_ratio = alpha * A_s * escaped / (W_ref * A)
    assert abs(flow_ratio - 1 / (1 + excess)) < 1e-9
    deplete[alpha] = excess

expansion = 5e-6
area_growth = (1 + expansion * (T - 300)) ** 2 - 1
H_sub = 650e3
dp_10K = np.exp(H_sub / sc.R * (1 / T - 1 / (T + 10))) - 1

print("CHANNEL WITH LENGTH = DIAMETER (L/R = 2)")
print(f"Molecules traced: {N}")
print(f"W, Monte Carlo: {W_mc:.5f}")
print(f"Standard error of W: {se:.5f}")
print(f"W, Clausing equation: {W_ref:.6f}")
print(f"Change of W from 200 to 400 nodes: {abs(W_ref-W_coarse):.1e}")
print(f"Direct passage, Monte Carlo: {mean[1]:.5f}")
print(f"Direct passage, formula F(2): {F(2.0):.5f}")
print(f"Mean wall hits: {mean[2]:.4f} +- {err[2]:.4f} (exact 2)")
print(f"Mean path / R: {mean[3]:.4f} +- {err[3]:.4f} (exact 4)")
print(f"w(z) next to inlet: {w_wall[0]:.4f}")
print(f"w(z) next to outlet: {w_wall[-1]:.4f}")
print(f"Molecules for standard error 1e-4: {W_ref*(1-W_ref)/1e-8:.2e}")
print("OTHER LENGTHS AND OTHER LAWS")
for ell, w_o, s_o, r_o in others:
    print(f"L/R = {ell:.0f}: W traced {w_o:.4f} +- {s_o:.4f}, Clausing {r_o:.5f}")
print(f"L/R = 0.02: W Clausing {W_short:.6f}, short law {1-0.01:.6f}")
print(f"W with wrong inlet law: {wrong[0]:.4f} +- {wrong_err[0]:.4f}")
print(f"W with 10% specular wall: {spec[0]:.4f} +- {spec_err[0]:.4f}")
print(f"Mean hits, 10% specular: {spec[2]:.4f} +- {spec_err[2]:.4f}")
print("RUTHENIUM EFFUSION")
print(f"Temperature: {T:.0f} K")
print(f"Cell pressure (rough): {p_torr:.1e} Torr")
print(f"Orifice diameter and length: {D*1e3:.1f} mm, {L*1e3:.1f} mm")
print(f"Atomic mass: {mass_u:.2f} u")
print(f"Orifice area: {A*1e6:.4f} mm2")
print(f"Mass loss, ideal thin hole: {ideal*to_mg_h:.4f} mg/h")
print(f"Mass loss, real channel: {flow*to_mg_h:.4f} mg/h")
print(f"Pressure inferred with W = 1: {p_thin:.3e} Torr")
print("NEGLECTED EFFECTS")
print(f"Collision diameter (rough): {d_coll*1e9:.1f} nm")
print(f"Mean free path in cell: {mfp*1e3:.0f} mm")
print(f"Mean free path / diameter: {mfp/D:.0f}")
print(f"Gas collisions per entering atom, bound: {collisions:.4f}")
print(f"Change of W by 10% specular wall: {100*(spec[0]/W_ref-1):.1f} %")
print(f"Sample area: {A_s*1e6:.0f} mm2")
print(f"p_eq/p - 1 for uniform p, evaporation coefficient 1: {100*deplete[1.0]:.2f} %")
print(f"p_eq/p - 1 for uniform p, evaporation coefficient 0.1: {100*deplete[0.1]:.2f} %")
print(f"Lid expansion coefficient (rough): {expansion:.1e} 1/K")
print(f"Orifice area growth from 300 K: {100*area_growth:.2f} %")
print(f"Sublimation enthalpy (rough): {H_sub/1e3:.0f} kJ/mol")
print(f"Vapour pressure change for +10 K: {100*dp_10K:.1f} %")
print("success")
```

Printed output:

```
CHANNEL WITH LENGTH = DIAMETER (L/R = 2)
Molecules traced: 3000000
W, Monte Carlo: 0.51401
Standard error of W: 0.00029
W, Clausing equation: 0.514231
Change of W from 200 to 400 nodes: 2.5e-11
Direct passage, Monte Carlo: 0.17126
Direct passage, formula F(2): 0.17157
Mean wall hits: 1.9992 +- 0.0014 (exact 2)
Mean path / R: 3.9980 +- 0.0023 (exact 4)
w(z) next to inlet: 0.2424
w(z) next to outlet: 0.7576
Molecules for standard error 1e-4: 2.50e+07
OTHER LENGTHS AND OTHER LAWS
L/R = 1: W traced 0.6724 +- 0.0006, Clausing 0.67198
L/R = 4: W traced 0.3565 +- 0.0006, Clausing 0.35657
L/R = 0.02: W Clausing 0.990099, short law 0.990000
W with wrong inlet law: 0.4249 +- 0.0007
W with 10% specular wall: 0.5470 +- 0.0007
Mean hits, 10% specular: 2.0001 +- 0.0018
RUTHENIUM EFFUSION
Temperature: 2400 K
Cell pressure (rough): 1.0e-03 Torr
Orifice diameter and length: 2.0 mm, 2.0 mm
Atomic mass: 101.07 u
Orifice area: 3.1416 mm2
Mass loss, ideal thin hole: 1.3538 mg/h
Mass loss, real channel: 0.6962 mg/h
Pressure inferred with W = 1: 5.142e-04 Torr
NEGLECTED EFFECTS
Collision diameter (rough): 0.5 nm
Mean free path in cell: 224 mm
Mean free path / diameter: 112
Gas collisions per entering atom, bound: 0.0179
Change of W by 10% specular wall: 6.4 %
Sample area: 200 mm2
p_eq/p - 1 for uniform p, evaporation coefficient 1: 0.81 %
p_eq/p - 1 for uniform p, evaporation coefficient 0.1: 8.08 %
Lid expansion coefficient (rough): 5.0e-06 1/K
Orifice area growth from 300 K: 2.11 %
Sublimation enthalpy (rough): 650 kJ/mol
Vapour pressure change for +10 K: 14.5 %
success
```
